# Lindemann–Gilvarry melting law and the Simon equation

## Statement

Consider a pure crystalline solid under hydrostatic pressure that melts when the root-mean-square displacement of an atom reaches a fixed fraction $f$ of the atomic spacing. If the atomic vibrations are classical and harmonic, the melting temperature $T_m$ and the volume $V$ of the solid on the melting curve obey the Lindemann–Gilvarry law

$$\frac{d\ln T_m}{d\ln V}=-2\left(\gamma-\tfrac13\right).$$

If in addition $\gamma$ is constant and the solid follows a Murnaghan relation along the melting curve, the curve is a Simon equation,

$$P-P_0=a\left[\left(\frac{T_m}{T_0}\right)^{c}-1\right],\qquad a=\frac{K_0}{K'},\qquad c=\frac{K'}{2\gamma-\tfrac23}.$$

With the Slater value of $\gamma$ the exponent becomes

$$c=\frac{6\gamma+1}{6\gamma-2}=\frac{K'}{K'-1}.$$

For a first-order melting transition on this curve, the Simon equation is equivalent to

$$\frac{L}{\Delta V}=c\,(P-P_0+a)$$

together with the reference point $(P_0,T_0)$.

## Conventions and premises

- $V$ is the volume per atom of the solid on the melting curve, and $V^{1/3}$ is the atomic spacing. The subscript 0 marks the reference melting point $(P_0,T_0,V_0)$.
- The effective frequency $\omega$ is defined by the classical mean-square displacement $\langle u^2\rangle=3k_BT/(M\omega^2)$, summed over three directions, with $M$ the atomic mass. It depends on volume only, and $\gamma=-d\ln\omega/d\ln V$.
- $K_m=-dP/d\ln V$ is taken **along the melting curve**. The Murnaghan premise is $K_m=K_0+K'(P-P_0)$, with $K_0>0$, $K'>0$ and $\gamma>1/3$.
- $L$ is the heat absorbed per atom on melting, and $\Delta V$ is the liquid volume minus the solid volume per atom.

The modulus $K_m$ differs from the isothermal modulus $K_T$, because temperature changes along the curve. With $\alpha$ the volumetric expansion coefficient, $dP=-K_T\,d\ln V+\alpha K_T\,dT$. Inserting the Lindemann–Gilvarry law gives

$$K_m=K_T\left[1+2\left(\gamma-\tfrac13\right)\alpha T_m\right].$$

## A one-atom model that obeys the law

Write $q=2(\gamma-\tfrac13)$, $x=V/V_0$ and $a=K_0/K'$. One atom sits in a cell of volume $V$ and vibrates in an isotropic harmonic well: one site and three equal modes. The frequency is $\omega=\omega_0x^{-\gamma}$ with constant $\gamma$. The Helmholtz energy is

$$F(V,T)=\Phi(V)+3k_BT\ln\frac{\hbar\omega(V)}{k_BT},$$

with the static energy

$$\Phi=-(P_0-a)(V-V_0)+\frac{aV_0}{K'-1}\left(x^{1-K'}-1\right)-\frac{3\gamma k_BT_0}{q}\left(x^{-q}-1\right),$$

where $K'\neq1$. The last term is chosen so that the Murnaghan relation holds on the melting curve with the thermal pressure included.

**Solution.** The melting temperature and the pressure on the melting curve are

$$T_m=T_0x^{-q},\qquad P=P_0+a\left(x^{-K'}-1\right).$$

Eliminating $x$ gives the Simon equation with the stated $a$ and $c$.

**A liquid partner.** Let the liquid have the Gibbs energy per atom

$$G_l(P,T)=G_s(P,T)+\Delta s\,[T_m(P)-T],$$

where $G_s$ belongs to the solid and $\Delta s>0$ is a constant. The solid is then the phase of lower Gibbs energy below $T_m(P)$, and the liquid is that phase above it.

## Numbers for an aluminium-based model up to 50 GPa

The compiled room-temperature elastic constants of fcc aluminium listed by D. N. Blaschke are $C_{11}=$ 106.75 GPa and $C_{12}=$ 60.41 GPa. For a cubic crystal they give the bulk modulus $(C_{11}+2C_{12})/3=$ 75.9 GPa. The model assumes that $K_0$ has this value at the reference melting point.

The other assumed parameters are $T_0=$ 900 K at $P_0=0$, $\gamma=$ 2, $K'=$ 4.5, $V_0=$ 18 Å$^3$, $\hbar\omega_0=$ 20 meV and $\Delta s=$ 1.2 $k_B$. The atomic mass is 27 amu. The results below therefore belong to the model.

The Simon parameters are $a=$ 16.9 GPa and $c=$ 1.35. The reference state fixes the Lindemann ratio at $f=$ 0.1145.

The comparison uses two separate routes. The general Simon equation supplies $T_m$ at each pressure. The equation of state $P=-(\partial F/\partial V)_T$ of the one-atom model is then solved for $x$ at that pressure and temperature, and the displacement ratio is evaluated there.

| $P$ (GPa) | $T_m$, Simon (K) | $V/V_0$, model | $\sqrt{\langle u^2\rangle}/V^{1/3}$, model | $L/\Delta V$ (GPa) |
|---|---|---|---|---|
| 0 | 900 | 1 | 0.1145 | 22.8 |
| 10 | 1271 | 0.9017 | 0.1145 | 36.3 |
| 25 | 1765 | 0.8170 | 0.1145 | 56.5 |
| 50 | 2497 | 0.7363 | 0.1145 | 90.3 |

The ratio stays at its reference value, so the Simon temperatures are the melting temperatures of the model.

At $P=0$ the melting slope is 39.5 K/GPa. At 50 GPa it is 27.7 K/GPa. Extending the initial tangent to 50 GPa would give 2877 K, above the Simon value.

For the liquid partner, $L=T_m\Delta s$ rises from 93.1 meV to 258 meV per atom between these two pressures. The volume change falls from 0.655 Å$^3$ to 0.458 Å$^3$ per atom.

## Proof of the general statement

**Step 1: the Lindemann ratio.** A fixed ratio means

$$f^2=\frac{\langle u^2\rangle}{V^{2/3}}=\frac{3k_BT_m}{M\omega^2V^{2/3}},\qquad T_m=\frac{f^2M}{3k_B}\,\omega^2V^{2/3}.$$

Taking the logarithmic derivative with respect to volume gives

$$\frac{d\ln T_m}{d\ln V}=2\frac{d\ln\omega}{d\ln V}+\frac23=-2\gamma+\frac23=-2\left(\gamma-\tfrac13\right).$$

This step allows $\gamma$ to vary with volume. Constancy enters in Step 3.

**Step 2: the compression.** From the definition of $K_m$ and the Murnaghan premise,

$$d\ln V=-\frac{dP}{K_0+K'(P-P_0)}.$$

Integration from the reference point gives

$$\frac{V}{V_0}=\left[1+\frac{K'(P-P_0)}{K_0}\right]^{-1/K'}.$$

**Step 3: elimination of volume.** For constant $\gamma$, Step 1 integrates to $T_m/T_0=(V/V_0)^{-q}$. Substituting Step 2,

$$\frac{T_m}{T_0}=\left[1+\frac{K'(P-P_0)}{K_0}\right]^{q/K'}=\left[1+\frac{P-P_0}{a}\right]^{1/c}.$$

Raising both sides to the power $c$ and solving for $P-P_0$ gives the Simon equation.

The initial slope is $dT_m/dP=qT_0/K_0$, in which $K'$ has cancelled. Thus $K_0$ and $\gamma$ set the slope at the reference point, while $K'$ enters through the curvature.

## Proof for the one-atom model

The classical Boltzmann average in the three-dimensional well is $\langle u^2\rangle=3k_BT/(M\omega^2)$. Since $\omega^2V^{2/3}\propto x^{-2\gamma+2/3}=x^{-q}$, a fixed Lindemann ratio gives $T_m=T_0x^{-q}$.

The pressure at fixed temperature follows from $F$:

$$P(V,T)=P_0+a\left(x^{-K'}-1\right)+\frac{3\gamma k_B}{V}\left(T-T_0x^{-q}\right).$$

On the melting curve the last bracket vanishes, which leaves the Murnaghan relation.

**Local stability.** The heat capacity at constant volume is $C_V=3k_B$ per atom. Differentiating $P(V,T)$ at fixed $T$ and then setting $T=T_m$ gives

$$K_T=K_m-\frac{3\gamma q\,k_BT_m}{V},\qquad \frac{K_T}{K_m}=1-3\gamma q\,\theta\,x^{K'-q-1},\qquad \theta=\frac{k_BT_0}{K_0V_0}.$$

This agrees with the general relation between the two moduli, because $\alpha K_T=(\partial P/\partial T)_V=3\gamma k_B/V$.

For the chosen parameters, $K_T$ is 62.1 GPa at $P=0$ and 249 GPa at 50 GPa. The exponent $K'-q-1$ is positive, so $K_T/K_m$ does not fall below its positive reference value as $x$ decreases from 1. With $K_T>0$ and $C_V>0$, the solid is locally stable along this part of the curve.

The liquid is locally stable there as well. Here $c>1$, so $T_m(P)$ is concave, and adding $\Delta s\,[T_m(P)-T]$ to the locally concave $G_s$ preserves concavity.

## Slater closure

Slater's closure estimates the frequency from a sound speed $\sqrt{K/\rho}$ and a wavelength proportional to $V^{1/3}$, with the Poisson ratio held fixed. Here $\rho=M/V$ is the density and $K$ is identified with $K_m$. Then

$$\omega\propto K_m^{1/2}V^{1/6},\qquad \gamma=-\frac16-\frac12\frac{d\ln K_m}{d\ln V}.$$

Step 2 implies $K_m=K_0x^{-K'}$. Hence

$$\gamma=\frac{K'}2-\frac16,\qquad K'=2\gamma+\frac13=q+1.$$

The Slater $\gamma$ is therefore constant for this solid. Substitution into $c=K'/q$ gives

$$c=\frac{2\gamma+\frac13}{2\gamma-\frac23}=\frac{6\gamma+1}{6\gamma-2}=\frac{K'}{K'-1}.$$

Since $\omega^2V^{2/3}\propto K_mV$, the same closure can be written as $T_m/T_0=K_mV/(K_0V_0)$.

In the one-atom model, $K'=q+1$ also makes $K_T/K_m$ constant along the melting curve. The two moduli then have the same logarithmic volume derivative along the curve, and either one gives the same Slater $\gamma$.

Keeping $\gamma=$ 2 and $K_0$ but replacing the assumed $K'$ by its Slater value 4.33 gives $a=$ 17.5 GPa and $c=$ 1.30. The melting temperature at 50 GPa becomes 2542 K. It is higher than the value in the table because the smaller $K'$ permits more compression at the same pressure.

## Equivalence with the latent-heat relation

Two phases in equilibrium satisfy the Clausius–Clapeyron equation. For $\Delta V\neq0$ it reads

$$\frac{dP}{dT_m}=\frac{L}{T_m\Delta V},\qquad\text{hence}\qquad \frac{L}{\Delta V}=\frac{dP}{d\ln T_m}.$$

The Simon equation can be written as $P-P_0+a=a(T_m/T_0)^c$. Differentiation with respect to $\ln T_m$ gives

$$\frac{L}{\Delta V}=ca\left(\frac{T_m}{T_0}\right)^c=c\,(P-P_0+a).$$

Conversely, if this linear relation holds, then

$$\ln\frac{T_m}{T_0}=\int_{P_0}^{P}\frac{dP_1}{c\,(P_1-P_0+a)}=\frac1c\ln\left(1+\frac{P-P_0}{a}\right),$$

which is the Simon equation. The reference point supplies the integration constant.

The liquid partner shows the same result directly. The derivatives of $G_l-G_s$ give an entropy change $\Delta s$ and a volume change $\Delta V=\Delta s\,dT_m/dP$. With $L=T_m\Delta s$, the constant $\Delta s$ cancels from $L/\Delta V$. The Simon parameters therefore determine this ratio, while $L$ and $\Delta V$ separately require $\Delta s$.

## Using the result

**Sensitivity to $\gamma$.** At fixed $K_0$, $K'$ and pressure,

$$\frac{\partial\ln T_m}{\partial\gamma}=\frac2{K'}\ln\left[1+\frac{K'(P-P_0)}{K_0}\right].$$

The right-hand side does not contain $\gamma$. In the model above, raising $\gamma$ by 0.1 multiplies the melting temperature at 50 GPa by 1.063.

**Inverse problem.** With the Slater closure, a pair $(a,c)$ with $c>1$ determines

$$\gamma=\frac{2c+1}{6(c-1)},\qquad K'=\frac{c}{c-1},\qquad K_0=\frac{ac}{c-1}.$$

For a made-up fit with $a=$ 12 GPa and $c=$ 1.5, these formulas return $\gamma=$ 1.33, $K'=$ 3.00 and $K_0=$ 36.0 GPa. Without the closure, $a$ and $c$ fix two combinations of the three parameters $K_0$, $K'$ and $\gamma$, so one further parameter must be supplied.

**Check of the classical premise.** For a quantum harmonic oscillator, the mean-square displacement is the classical value multiplied by

$$z\coth z,\qquad z=\frac{\hbar\omega}{2k_BT}.$$

Along the model's melting curve, $z\propto x^{-\gamma+q}=x^{\gamma-2/3}$. Thus $z$ falls on compression when $\gamma>2/3$. At the Simon temperatures, the quantum value exceeds the classical one by 0.554 percent at $P=0$ and by 0.245 percent at 50 GPa.